# Ground-level shift from a width fluctuation in a GaAs well

## Problem

A GaAs layer of width \(L=10\) nm confines an electron along the growth direction \(z\). Treat the walls as infinitely high and take the effective mass as \(m=0.067\,m_e\), where \(m_e\) is the free-electron mass. In some regions of the layer the width differs from 10 nm by \(d=0.283\) nm, which is close to the thickness of one monolayer of GaAs grown along [001], half the cubic lattice constant.

(a) Estimate from scaling how far the ground level moves, and in which direction.

(b) Solve the well exactly and find the shifts for a narrower and for a wider region.

(c) Compare the two results. Then decide how much of the answer depends on the walls being infinitely high.

Some conventions are needed first. Energies are measured from the bottom of the well, that is, from the conduction-band edge of GaAs. The band is taken as parabolic, with the same mass at all energies of interest. The length \(d\) is the total change of width: if both interfaces move, \(d\) is the sum of their displacements. A signed change of width is written \(\delta L\), so that \(\delta L=-d\) for a narrower region and \(\delta L=+d\) for a wider one.

The calculation compares two wells, each uniform in the plane of the layer. This describes a fluctuation if the region of changed width is wide enough in the plane. How wide is worked out below, once the size of the shift is known.

## First estimate by scaling

The infinite well contains three quantities: \(\hbar\), \(m\) and \(L\). The one combination of them with the dimension of energy is \(\hbar^2/(mL^2)\), so the ground level must have the form

\[
E_1=C\,\frac{\hbar^2}{2mL^2},
\]

where \(C\) is a pure number. The relative shift can be found without knowing \(C\). Take the logarithm,

\[
\ln E_1=\ln\!\left(\frac{C\hbar^2}{2m}\right)-2\ln L ,
\]

and differentiate with respect to \(L\). The first term on the right is constant, so

\[
\frac{1}{E_1}\frac{dE_1}{dL}=-\frac{2}{L},
\qquad
\delta E\approx-2E_1\frac{\delta L}{L}.
\]

The minus sign says that a narrower well has a higher level. The factor 2 comes from the inverse square of the width. For the present fluctuation \(d/L=0.0283\), so the level moves by about \(2\times0.0283=0.0566\), or 5.7 % of its own energy.

To turn this into an energy, \(C\) is needed. The wave function must vanish at both walls, and the longest standing wave that does so has half a wavelength across the well. Its wavelength is \(2L\), its wave number is \(k=2\pi/(2L)=\pi/L\), and its kinetic energy is \(\hbar^2k^2/(2m)\). Hence \(C=\pi^2\).

With \(\hbar^2/(2m)=568.65\) meV nm²,

\[
E_1=\frac{\pi^2\times568.65\ \text{meV nm}^2}{(10\ \text{nm})^2}
=56.12\ \text{meV},
\]

and the estimated size of the shift is

\[
|\delta E|\approx2E_1\frac{d}{L}
=2\times56.12\ \text{meV}\times0.0283
\approx3.2\ \text{meV},
\]

which is \(5.1\times10^{-22}\) J. The level rises by this amount where the well is narrower and falls by it where the well is wider. To this order the two shifts have the same size.

## Exact solution

### The ground level

Place the walls at \(z=0\) and \(z=L\). Between them the potential is zero, and the stationary Schrödinger equation is

\[
-\frac{\hbar^2}{2m}\frac{d^2\psi}{dz^2}=E\psi ,
\qquad \psi(0)=\psi(L)=0 .
\]

The energy must be positive. To see this, multiply the equation by \(\psi^*\) and integrate over the well. Integration by parts on the left gives a boundary term that vanishes at the walls, and what remains is

\[
\frac{\hbar^2}{2m}\int_0^L\left|\frac{d\psi}{dz}\right|^2dz
=E\int_0^L|\psi|^2dz .
\]

The left side is zero only for a constant \(\psi\), and a constant that vanishes at the walls is zero everywhere. So \(E>0\), and one may write \(E=\hbar^2k^2/(2m)\) with \(k>0\). The equation becomes \(\psi''=-k^2\psi\), with the general solution

\[
\psi(z)=A\sin kz+B\cos kz .
\]

The condition at \(z=0\) gives \(B=0\). The condition at \(z=L\) gives \(A\sin kL=0\), and since \(A\) cannot also vanish, \(kL=n\pi\) with \(n=1,2,3,\dots\) The lowest level has \(n=1\):

\[
E_1(L)=\frac{\hbar^2\pi^2}{2mL^2}.
\]

This confirms the half-wave argument used in the estimate.

### The two finite shifts

The exact shifts are differences between levels of two wells, with no derivative involved. Write \(x=d/L\). Since \(E_1\) is proportional to \(L^{-2}\),

\[
E_1(L\mp d)=\frac{\hbar^2\pi^2}{2mL^2(1\mp x)^2}
=\frac{E_1(L)}{(1\mp x)^2}.
\]

The rise on narrowing and the drop on widening, both counted as positive, are therefore

\[
\Delta_-=E_1\left[\frac{1}{(1-x)^2}-1\right],
\qquad
\Delta_+=E_1\left[1-\frac{1}{(1+x)^2}\right].
\]

For the narrower region the width is \(10-0.283=9.717\) nm and the level is 59.44 meV. For the wider region the width is 10.283 nm and the level is 53.08 meV. Subtraction, with one more digit kept so that the difference is not spoiled by rounding, gives

\[
\Delta_-=59.441-56.124=3.317\ \text{meV},
\]
\[
\Delta_+=56.124-53.077=3.047\ \text{meV}.
\]

Diagonalizing the Hamiltonian on a fine grid, without using the inverse-square law, gives the same level and the same two shifts to the digits shown in the numerical output.

## Comparison of the estimate with the exact result

### Size and origin of the difference

The linear estimate lies between the two exact shifts. It is 4.2 % below the rise and 4.3 % above the drop, each percentage being relative to the exact shift in question. The algebra shows where these numbers come from. Bring the bracket in \(\Delta_-\) to a common denominator:

\[
\frac{1-(1-x)^2}{(1-x)^2}=\frac{2x-x^2}{(1-x)^2}
=\frac{2x\,(1-x/2)}{(1-x)^2}.
\]

The estimate is \(2xE_1\), so

\[
\frac{2xE_1}{\Delta_-}=\frac{(1-x)^2}{1-x/2}\approx1-\frac{3x}{2}.
\]

In the last step \((1-x)^2\approx1-2x\) and \(1/(1-x/2)\approx1+x/2\), with terms of order \(x^2\) dropped. Widening follows by changing the sign of \(x\), which gives \(2xE_1/\Delta_+\approx1+3x/2\). For \(x=0.0283\), \(3x/2\) is 0.042, in agreement with the percentages above.

The same correction can be expressed as an energy. For \(|x|<1\), differentiating the geometric series \(1/(1-x)=1+x+x^2+x^3+\dots\) term by term gives

\[
\frac{1}{(1-x)^2}=1+2x+3x^2+4x^3+\dots
\]

Insert this in \(\Delta_-\), and its counterpart with \(x\to-x\) in \(\Delta_+\):

\[
\Delta_\mp=E_1\left(2x\pm3x^2+4x^3\pm\dots\right),
\]

where the upper signs belong to narrowing. The second-order term is \(3x^2E_1=0.135\) meV. Added to 3.177 meV it gives 3.312 meV, and subtracted it gives 3.042 meV. Each is 0.005 meV below the exact value, and this remainder is the third-order term \(4x^3E_1\), which has the same sign in both cases.

These digits serve to test the expansion. They say nothing about the accuracy of the model for a real layer, for which even the first digit will turn out to depend on the barriers. Within the infinite-well model, "about 3.2 meV" is a sound answer for either sign of the fluctuation. If the sign is known, 3.3 meV for narrowing and 3.0 meV for widening are better.

### Why narrowing has the larger effect

The slope of the level has a mechanical meaning. If a wall is moved so slowly that the electron stays in its ground state, the change in energy is the work done on the electron. The electron therefore pushes outward on the wall with the force

\[
F(L)=-\frac{dE_1}{dL}=\frac{2E_1}{L}=\frac{\hbar^2\pi^2}{mL^3}.
\]

At \(L=10\) nm this is 11.2 meV/nm. The exact shifts are the work over the full displacement:

\[
\Delta_-=\int_{L-d}^{L}F(L')\,dL',
\qquad
\Delta_+=\int_{L}^{L+d}F(L')\,dL'.
\]

The linear estimate replaces \(F(L')\) by its value at \(L\). The force grows as the well narrows, so this replacement is too small throughout the first integral and too large throughout the second. That is the order found in the numbers.

The force also shows how the result carries over to other wells. At fixed \(d\), the linear shift is \(Fd\), which varies as \(1/(mL^3)\). Halving the width multiplies it by eight, while the relative error of the linear estimate, about \(3d/(2L)\), doubles. Interface fluctuations of a given height therefore matter much more in narrow wells, as long as the walls can be treated as infinite. For the 10 nm layer with the finite barrier considered below, this is already a poor approximation, and the factor of eight should not be used.

### How wide the region must be

Suppose that the region of greater width is a square of side \(W\) in the plane. An electron held inside it also has in-plane kinetic energy. Treating the edges of the square as hard walls gives the scale of this energy: one half-wave along each of two directions,

\[
E_\parallel\approx2\,\frac{\hbar^2\pi^2}{2mW^2}=2E_1\frac{L^2}{W^2}.
\]

The local level is set by the local width if this is small compared with the shift \(2E_1d/L\):

\[
2E_1\frac{L^2}{W^2}\ll2E_1\frac{d}{L}
\quad\Longrightarrow\quad
W\gg L\sqrt{\frac{L}{d}} .
\]

Here \(10\ \text{nm}\times\sqrt{10/0.283}\approx60\) nm. This is an order-of-magnitude scale, since the real edges of the region are steps of a few meV and not hard walls. It also rests on the infinite-wall shift: a smaller shift, such as the one found below for finite barriers, requires a wider region. In regions much larger than this, the electron level follows the local width. In regions of about this size or smaller, the in-plane energy needed to hold the electron entirely inside would be comparable with the shift or exceed it. The level then no longer follows the local width, and as the region shrinks the wave function spreads more and more into the surroundings.

A narrower region acts differently. It is a hill for the in-plane motion, not a trap. If the region is wide, the raised level is the local lower edge of the subband, and an electron of lower energy stays mostly outside. Its wave function decays into the hill over a length of about \(\sqrt{\hbar^2/(2m\Delta_-)}=\sqrt{568.65/3.3}\ \text{nm}\approx13\) nm. A region not much wider than this is penetrated almost uniformly and only raises the level by an area-weighted average.

## How much depends on the infinite walls

### The level in a well of finite depth

Let the potential be zero inside the well and \(V_0\) outside, with the same mass everywhere. Put the origin at the centre of the well. The potential is symmetric and the ground state has no nodes, so its wave function is even. For \(0<E<V_0\) define

\[
k^2=\frac{2mE}{\hbar^2},
\qquad
\kappa^2=\frac{2m(V_0-E)}{\hbar^2}.
\]

Inside, \(\psi=A\cos kz\). Outside, for \(z>L/2\), the solution that stays finite is \(\psi=Be^{-\kappa z}\). With equal masses, both \(\psi\) and \(\psi'\) are continuous at \(z=L/2\), and so is their ratio \(\psi'/\psi\). It equals \(-k\tan(kL/2)\) inside and \(-\kappa\) outside, which gives

\[
k\tan\frac{kL}{2}=\kappa .
\]

For the ground state \(kL/2\) lies between 0 and \(\pi/2\), because \(\cos kz\) must have no zero in the well. So \(k<\pi/L\), and the level lies below that of the infinite well. When \(V_0\to\infty\), \(\kappa\) grows without limit, \(kL/2\) tends to \(\pi/2\), and the infinite-well level returns.

### Its dependence on the width

Let \(\theta=kL/2\), so that \(\tan\theta=\kappa/k\). The sum \(k^2+\kappa^2=2mV_0/\hbar^2\equiv k_0^2\) does not depend on \(L\). From \(1+\tan^2\theta=1/\cos^2\theta\),

\[
\frac{1}{\cos^2\theta}=\frac{k^2+\kappa^2}{k^2}=\frac{k_0^2}{k^2}
\quad\Longrightarrow\quad
\cos\theta=\frac{k}{k_0},\quad \sin\theta=\frac{\kappa}{k_0},
\]

with positive signs because \(\theta\) is in the first quadrant. Differentiate the cosine relation at fixed \(k_0\):

\[
-\sin\theta\,d\theta=\frac{dk}{k_0}
\quad\Longrightarrow\quad
-\kappa\,d\theta=dk .
\]

Since \(d\theta=\tfrac12(k\,dL+L\,dk)\), this becomes

\[
-\frac{\kappa k}{2}\,dL=\left(1+\frac{\kappa L}{2}\right)dk
\quad\Longrightarrow\quad
\frac{dk}{dL}=-\frac{\kappa k}{2+\kappa L}=-\frac{k}{L+2/\kappa}.
\]

Finally \(E\propto k^2\) gives \(dE/dL=(2E/k)\,dk/dL\), so

\[
\frac{dE}{dL}=-\frac{2E}{L+2/\kappa}.
\]

This has the form of the infinite-well slope with two changes. The energy \(E\) is lower than \(E_1\), and the width is increased by the decay length \(1/\kappa\) on each side. Both changes reduce the slope, so in this model a finite barrier of any height makes the level less sensitive to the width.

### Numbers for one barrier

Take \(V_0=250\) meV, a round model value. The level is then 32.8 meV instead of 56.1 meV. The decay length is 1.62 nm, so \(L+2/\kappa=13.24\) nm. The slope is

\[
\frac{dE}{dL}=-\frac{2\times32.77\ \text{meV}}{13.24\ \text{nm}}
\approx-4.95\ \text{meV/nm},
\]

and the linear shift is \(4.95\times0.283\approx1.40\) meV. The exact shifts in this model are 1.45 meV for narrowing and 1.36 meV for widening. A grid diagonalization with the barriers included confirms the level, the slope and both shifts.

The infinite well thus gives a linear shift 2.27 times as large. This ratio is the product of the two changes just named:

\[
\frac{2E_1/L}{2E/(L+2/\kappa)}
=\frac{E_1}{E}\,\frac{L+2/\kappa}{L}
=\frac{56.12}{32.77}\times\frac{13.24}{10}
\approx1.71\times1.32 .
\]

The lower level accounts for the larger factor and the penetration length for the smaller one. Against this, the 4 % error of the linearization is minor. The choice of walls, not the first-order expansion, limits the estimate. The finite-barrier numbers are themselves those of a simple model: in a real AlGaAs barrier the effective mass is larger than in GaAs, and the conduction band of GaAs is not exactly parabolic. Neither effect is included here.

### The limit of a very narrow well

The contrast is sharpest when \(L\) is made small at fixed \(V_0\). In the infinite well the slope grows as \(L^{-3}\) without limit. In the finite well, when \(k_0L\ll1\), the level approaches the top of the barrier, so \(k\approx k_0\). The tangent may be replaced by its argument, and the level condition gives \(\kappa\approx k_0^2L/2\). Then \(2/\kappa\approx4/(k_0^2L)\), which is much larger than \(L\), and

\[
\left|\frac{dE}{dL}\right|\approx\frac{2V_0}{4/(k_0^2L)}
=\frac{V_0k_0^2L}{2}\to0 .
\]

The electron is now mostly in the barriers, and its energy hardly depends on the width. The wave function itself still changes: its decay length \(1/\kappa\approx2/(k_0^2L)\) grows as the well narrows. For very wide wells the slope also tends to zero, as \(L^{-3}\). The sensitivity of a finite well must therefore have a maximum at some intermediate width, which the infinite well does not show. At the maximum the slope is stationary with respect to the width, whereas the rule that halving the width multiplies the shift by eight needs a slope that varies as \(L^{-3}\). Coming from the wide side, the rule must therefore fail before the maximum is reached.

## What the shift means for an optical spectrum

Luminescence and modulated reflectance detect transition energies, not single electron levels. For a transition between the lowest electron and hole levels,

\[
\hbar\omega=E_g+E_e+E_h-E_b ,
\]

where \(E_g\) is the band gap of the well material, \(E_e\) and \(E_h\) are the confinement energies of electron and hole, and \(E_b\) is the exciton binding energy. With \(E_g\) fixed, a change of width gives

\[
\delta(\hbar\omega)=\delta E_e+\delta E_h-\delta E_b .
\]

The 3.2 meV found here is the infinite-wall value of \(\delta E_e\) alone. The hole term has the same sign, since narrowing raises both confinement energies, and the change of binding energy has not been calculated. The result should therefore not be read as the separation of two lines or as a linewidth. A linewidth would also require the distribution of widths in the layer and the area over which the exciton averages them.

## Computed values

```
Effective mass / electron mass: 0.067
Well width L: 10.000 nm
Width change d: 0.283 nm
Relative change d/L: 0.0283
hbar^2/(2m): 568.65 meV nm^2
Infinite well
  Ground level E1, formula: 56.124 meV
  Ground level E1, grid: 56.124 meV
  Slope dE1/dL, formula: -11.225 meV/nm
  Slope dE1/dL, grid: -11.225 meV/nm
  Linear shift 2 E1 d/L: 3.177 meV
  Linear shift 2 E1 d/L: 5.089e-22 J
  Second-order correction 3 E1 (d/L)^2: 0.135 meV
  Level at L - d: 59.441 meV
  Level at L + d: 53.077 meV
  Full rise on narrowing, formula: 3.317 meV
  Full rise on narrowing, grid: 3.317 meV
  Full drop on widening, formula: 3.047 meV
  Full drop on widening, grid: 3.047 meV
  Linear / full rise: 0.958
  Linear / full drop: 1.043
Finite barrier, equal masses
  Barrier height V0: 250 meV
  Ground level, formula: 32.772 meV
  Ground level, grid: 32.772 meV
  Decay length 1/kappa: 1.618 nm
  Length L + 2/kappa: 13.236 nm
  Slope dE/dL, formula: -4.952 meV/nm
  Slope dE/dL, grid: -4.952 meV/nm
  Linear shift: 1.401 meV
  Full rise on narrowing: 1.447 meV
  Full drop on widening: 1.358 meV
  Linear shift, infinite / finite: 2.27
```
